# When does a 50 meV mode approach classical multiphonon behaviour?: a program that tests the result

```python
"""Crossover of a vibrational mode towards classical multiphonon behaviour.

Result under test: the zero-point and classical mean energies cross at
T_star = hw/(2k), about 290 K for hw = 50 meV. The multiphonon band then has
a squared width coth(1) times its classical value.
Symbols: hw = phonon quantum, S = Huang-Rhys factor, Er = S*hw,
x = hw/(2kT), U = mean mode energy, Q = dimensionless coordinate.
W0 = thermal weight of transitions with no net change in phonon number.
Its ratio to the classical weight is a rough estimate of a rate ratio, and
only where the line broadening is comparable with hw.
Initial and final potentials have equal frequency and level minima.
"""
import numpy as np
from scipy.constants import k as boltzmann_J, e as charge_C
from scipy.optimize import brentq

k_meV = 1000.0 * boltzmann_J / charge_C
hw = 50.0
S = 10.0
Er = S * hw
T_star = hw / (2.0 * k_meV)


def x_of(T):
    return hw / (2.0 * k_meV * T)


def mean_energy_formula(T):
    return 0.5 * hw / np.tanh(x_of(T))


def populations(T, count):
    weights = np.exp(-np.arange(count) * hw / (k_meV * T))
    return weights / weights.sum()


def mean_energy_sum(T):
    count = 1500
    return np.dot(populations(T, count), (np.arange(count) + 0.5) * hw)


# Mean energy and its two limits, from explicit level sums.
for T in (0.5 * T_star, T_star, 400.0, 4.0 * T_star):
    assert abs(mean_energy_sum(T) / mean_energy_formula(T) - 1) < 1e-10
assert abs(mean_energy_sum(0.1 * T_star) / (0.5 * hw) - 1) < 1e-7
assert abs(mean_energy_sum(20 * T_star) / (k_meV * 20 * T_star) - 1) < 1e-3

# The larger of the two limits is least accurate at the crossover.
scan_T = np.arange(150.0, 600.0, 0.5)
scan_ratio = np.array([mean_energy_sum(T) / max(0.5 * hw, k_meV * T)
                       for T in scan_T])
T_scan = scan_T[np.argmax(scan_ratio)]
assert abs(T_scan - T_star) <= 0.5

# Displaced oscillator in the initial number basis, in units of hw.
basis_size = 400
initial_count = 70
number = np.arange(basis_size)
ladder = np.diag(np.sqrt(number[1:]), 1)
H_final = (np.diag(number + 0.5 + S)
           + np.sqrt(S) * (ladder + ladder.T))
final_energy, final_states = np.linalg.eigh(H_final)
assert np.max(np.abs(final_energy[:initial_count]
                     - number[:initial_count] - 0.5)) < 1e-8
overlap2 = final_states[:initial_count, :] ** 2
energy_change = hw * (final_energy[None, :]
                      - (number[:initial_count, None] + 0.5))


def band_moments(T):
    weights = populations(T, initial_count)[:, None] * overlap2
    mean = np.sum(weights * energy_change)
    variance = np.sum(weights * (energy_change - mean) ** 2)
    return mean, variance


def quantum_weight(T):
    return np.dot(populations(T, initial_count),
                  np.diag(overlap2[:, :initial_count]))


# Same-number overlaps from wavefunctions on a coordinate grid.
Q = np.linspace(-25.0, 25.0, 5001)
dQ = Q[1] - Q[0]


def oscillator_functions(coordinate):
    functions = np.zeros((initial_count, coordinate.size))
    functions[0] = np.pi ** -0.25 * np.exp(-0.5 * coordinate ** 2)
    functions[1] = np.sqrt(2.0) * coordinate * functions[0]
    for n in range(1, initial_count - 1):
        functions[n + 1] = (np.sqrt(2.0 / (n + 1)) * coordinate * functions[n]
                            - np.sqrt(n / (n + 1)) * functions[n - 1])
    return functions


initial_functions = oscillator_functions(Q)
final_functions = oscillator_functions(Q + np.sqrt(2.0 * S))
grid_overlap2 = (np.sum(initial_functions * final_functions, axis=1) * dQ) ** 2


def classical_weight(T):
    return (hw * np.exp(-Er / (4.0 * k_meV * T))
            / np.sqrt(4.0 * np.pi * Er * k_meV * T))


# Crossing point found from the two potentials themselves.
def V_initial(q):
    return 0.5 * hw * q ** 2


def V_final(q):
    return 0.5 * hw * (q + np.sqrt(2.0 * S)) ** 2


def gap(q):
    return V_final(q) - V_initial(q)


Q_cross = brentq(lambda q: gap(q), -10.0, 5.0)
barrier = V_initial(Q_cross)
assert abs(Q_cross + np.sqrt(S / 2.0)) < 1e-9
assert abs(barrier - Er / 4.0) < 1e-7

temperatures = [0.5 * T_star, T_star, 400.0, 2.0 * T_star, 4.0 * T_star]
rows = []
for T in temperatures:
    mean, variance = band_moments(T)
    assert abs(mean / Er - 1) < 1e-8
    assert abs(variance / (2.0 * Er * mean_energy_formula(T)) - 1) < 1e-8
    W_quantum = quantum_weight(T)
    W_grid = np.dot(populations(T, initial_count), grid_overlap2)
    assert abs(W_quantum / W_grid - 1) < 1e-7
    boltz = np.exp(-V_initial(Q) / (k_meV * T))
    partition = np.sum(boltz) * dQ
    gap_mean = np.sum(boltz * gap(Q)) * dQ / partition
    gap_var = np.sum(boltz * (gap(Q) - gap_mean) ** 2) * dQ / partition
    assert abs(gap_var / (2.0 * Er * k_meV * T) - 1) < 1e-8
    step = 1e-4
    slope = abs(gap(Q_cross + step) - gap(Q_cross - step)) / (2.0 * step)
    W_quadrature = hw * np.exp(-barrier / (k_meV * T)) / partition / slope
    assert abs(W_quadrature / classical_weight(T) - 1) < 1e-7
    rows.append((T, k_meV * T, variance / gap_var, W_quantum,
                 W_quadrature, W_quantum / W_quadrature))

width_ratios = np.array([row[2] for row in rows])
rate_ratios = np.array([row[5] for row in rows])
assert np.all(np.diff(width_ratios) < 0) and np.all(np.diff(rate_ratios) < 0)
assert rate_ratios[1] > 1.2 and abs(rate_ratios[-1] - 1) < 0.03
# The next term of the high-temperature series is below 1% of this one.
assert abs((width_ratios[-1] - 1) / (x_of(4 * T_star) ** 2 / 3) - 1) < 0.01

T_ten = brentq(lambda T: mean_energy_sum(T) / (k_meV * T) - 1.1,
               T_star, 4.0 * T_star)
assert abs(band_moments(T_ten)[1] / (2 * Er * k_meV * T_ten) - 1.1) < 1e-7
phonon_number = np.dot(populations(T_star, 1500), np.arange(1500))
U_star = mean_energy_sum(T_star)
variance_star = band_moments(T_star)[1]

print(f"Boltzmann constant: {k_meV:.6f} meV/K")
print(f"Phonon quantum: {hw:.1f} meV")
print(f"Half quantum (zero-point energy): {hw / 2:.1f} meV")
print(f"Crossover temperature T*: {T_star:.1f} K")
print(f"Crossover temperature per meV of quantum: {T_star / hw:.3f} K/meV")
print(f"Largest-deviation temperature from level sums: {T_scan:.1f} K")
print(f"Thermal energy at 300 K: {k_meV * 300:.2f} meV")
print(f"Mean phonon number at T*: {phonon_number:.4f} (no unit)")
print(f"Mean mode energy at T*: {U_star:.2f} meV")
print(f"Mean energy / classical energy at T*: {U_star / (k_meV*T_star):.4f}")
print(f"Huang-Rhys factor: {S:.1f} (no unit)")
print(f"Relaxation energy: {Er:.1f} meV")
print(f"Classical barrier: {barrier:.1f} meV")
print(f"Quantum band standard deviation at T*: {variance_star**0.5:.1f} meV")
print(f"Classical band standard deviation at T*: "
      f"{(2 * Er * k_meV * T_star)**0.5:.1f} meV")
print(f"Temperature for 10% squared-width excess: {T_ten:.1f} K")
print("Rows: T, kT, squared-width ratio, W0, classical W, weight ratio")
for T, thermal, width_ratio, Wq, Wc, rate_ratio in rows:
    print(f"{T:.1f} K; {thermal:.2f} meV; {width_ratio:.4f}; "
          f"{Wq:.4e}; {Wc:.4e}; {rate_ratio:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Boltzmann constant: 0.086173 meV/K
Phonon quantum: 50.0 meV
Half quantum (zero-point energy): 25.0 meV
Crossover temperature T*: 290.1 K
Crossover temperature per meV of quantum: 5.802 K/meV
Largest-deviation temperature from level sums: 290.0 K
Thermal energy at 300 K: 25.85 meV
Mean phonon number at T*: 0.1565 (no unit)
Mean mode energy at T*: 32.83 meV
Mean energy / classical energy at T*: 1.3130
Huang-Rhys factor: 10.0 (no unit)
Relaxation energy: 500.0 meV
Classical barrier: 125.0 meV
Quantum band standard deviation at T*: 181.2 meV
Classical band standard deviation at T*: 158.1 meV
Temperature for 10% squared-width excess: 524.4 K
Rows: T, kT, squared-width ratio, W0, classical W, weight ratio
145.1 K; 12.50 meV; 2.0746; 1.2563e-04; 8.0999e-06; 15.510
290.1 K; 25.00 meV; 1.3130; 1.3672e-03; 8.5004e-04; 1.608
400.0 K; 34.47 meV; 1.1695; 3.5076e-03; 2.8591e-03; 1.227
580.2 K; 50.00 meV; 1.0820; 7.9179e-03; 7.3225e-03; 1.081
1160.5 K; 100.00 meV; 1.0207; 1.8343e-02; 1.8072e-02; 1.015
ALL CHECKS PASSED
```
